## Problem: does the Co spin reverse before the Gd spin?

I heat a GdCo film with an electrical pulse of duration $t_h=$ 2 ps. I treat the two sublattices as collinear, with signed spins $S_1$ (Co) and $S_2$ (Gd) along one axis. Both are divided by the total number of atoms in the alloy, so they add directly.

All material parameters are assumed values of a model:

| Quantity | Co | Gd |
|---|---|---|
| Spin per alloy atom before the pulse | 0.60 $\hbar$ | −0.50 $\hbar$ |
| Spin-loss time during the pulse, $\tau_i$ | 1.0 ps | 4.0 ps |
| Exchange rate after the pulse, $k_i$ | 0.80 ps$^{-1}$ | 0.40 ps$^{-1}$ |

During the pulse each spin decays independently, $\dot S_i=-S_i/\tau_i$. After it, I let exchange alone act for $t_e=$ 2 ps:

$$\dot S_1=-k_1S_1+k_2S_2=-\dot S_2 .$$

I want to know:

1. how long the pulse must last for Co to cross zero while Gd keeps its sign, if exchange may then act for as long as the crossing takes;
2. when Co crosses;
3. both spins at the end of the exchange stage.

## Solution

**Criterion.** I set $t=0$ at the end of the pulse and write $a_i=S_i(0)$, with $a_1>0>a_2$. The exchange law conserves $\Sigma=S_1+S_2=a_1+a_2$. When $S_1=0$, conservation gives $S_2=\Sigma$. Gd therefore still has its negative sign at that moment only if $\Sigma<0$, which means

$$|a_2|>|a_1| .$$

This is also sufficient if exchange acts for longer than the crossing time $t_\times$ found in part 2: at $S_1=0$ the rate is $\dot S_1=k_2\Sigma<0$, so transfer carries Co through zero. To confirm that it gets there, I substitute $S_2=\Sigma-S_1$ and solve, with $k=k_1+k_2$:

$$S_1(t)=\frac{k_2\Sigma}{k}+\left(a_1-\frac{k_2\Sigma}{k}\right)e^{-kt},\qquad S_2(t)=\Sigma-S_1(t).$$

The limits $k_2\Sigma/k$ and $k_1\Sigma/k$ share the sign of $\Sigma$. For $\Sigma<0$, Co must cross zero to reach its limit.

**1. Pulse duration.** Before the pulse Co has the larger spin, so the criterion fails. Since Co loses spin faster, the inequality $S_1^{(0)}e^{-t_h/\tau_1}<|S_2^{(0)}|e^{-t_h/\tau_2}$, with initial spins $S_i^{(0)}$, gives

$$t_h>t_{\min}=\frac{\ln\left(S_1^{(0)}/|S_2^{(0)}|\right)}{1/\tau_1-1/\tau_2}.$$

Hence $t_{\min}=$ 0.243 ps, and the given pulse is long enough. It leaves

- $a_1=$ 0.0812 $\hbar$,
- $a_2=$ −0.303 $\hbar$,
- $\Sigma=$ −0.222 $\hbar$.

**2. Crossing time.** Setting $S_1(t_\times)=0$ gives

$$t_\times=\frac1k\ln\left(1-\frac{k\,a_1}{k_2\Sigma}\right).$$

With $k=$ 1.20 ps$^{-1}$, I get $t_\times=$ 0.617 ps after the pulse, which is less than $t_e$, so Co crosses within the exchange stage. At that instant Gd carries $\Sigma=$ −0.222 $\hbar$.

**3. Final spins.** At $t=t_e$ the solution gives

- $S_1=$ −0.0599 $\hbar$,
- $S_2=$ −0.162 $\hbar$.

Both are negative: the sublattices are parallel, although they started antiparallel. Within the exchange stage this ferromagnetic-like state occupies the last $t_e-t_\times=$ 1.38 ps.